**Saturation current of a metallic nanotube: balances and Boltzmann equation**

The program tests the estimate \(I_0=(4e/h)\Omega\), where \(\Omega=0.16\) eV is the optical phonon energy, \(e\) the elementary charge and \(h\) Planck's constant; the result is 24.8 μA. It sums the current over the tight-binding bands of a (15,15) tube and asserts agreement with \(I_0\) within 1%. It also steps a Boltzmann equation with Pauli blocking to its steady state, and asserts that the cold-phonon current stays within 1% of \(I_0\) at 0.010 and 0.025 MV/cm but exceeds it by more than 2% at 0.050 MV/cm. Further assertions compare the Fermi-shaped distributions, the elastic-scattering law and the phonon-absorption law with the numerical solution. With all modelled processes and phonons at 300 K, the program gives 24.3 μA, which its finite energy step makes about 0.1 μA too low. When the phonon temperature is solved together with the current, the output gives 574 K and 16.4 μA for the chosen rough parameters.

## Check in Python

```python
"""Saturation current of a long metallic nanotube.

Result under test: I0 = (4 e / h) * PHONON, where PHONON is the energy of the
optical phonon (eV) whose emission turns right movers into left movers.
window = mu_R - mu_L is the excess filling of right over left movers (eV).
field is the force on an electron (eV/nm); lengths are in nm.
The Boltzmann equation is stepped in time on an energy grid. In each step the
field moves right movers up and left movers down by one energy cell.
"""
import numpy as np
from scipy.constants import e, h, k as k_boltz

PHONON = 0.16
LENGTH, VOLTAGE = 2000.0, 5.0
FIELD = VOLTAGE / LENGTH
L_EMIT, L_ELASTIC = 15.0, 1000.0
HEAT_G = 0.15                 # W/(m K), rough conductance to the substrate
AMBIENT = 300.0
HOP, LATTICE, N_TUBE = 2.7, 0.246, 15
CELLS = 80                    # energy cells in one phonon energy
STEP = PHONON / CELLS
ENERGY = np.arange(-8 * CELLS, 8 * CELLS + 1) * STEP


def microamp(window):
    return 4 * e**2 / h * window * 1e6


def occupation(temp):
    if temp == 0:
        return 0.0
    return 1 / np.expm1(PHONON * e / (k_boltz * temp))


def exchange(upper, lower, prob, n_ph):
    """Emission from upper to lower branch and the reverse absorption."""
    a, b = upper[CELLS:], lower[:-CELLS]
    moved = prob * (a * (1 - b) + n_ph * (a - b))
    upper[CELLS:] -= moved
    lower[:-CELLS] += moved


def steady(field, l_emit, l_forward=np.inf, l_elastic=np.inf, temp=0.0):
    """Return steady window and the two distributions, averaged over a step."""
    right = np.where(ENERGY < 0, 1.0, 0.0)
    right[ENERGY.size // 2] = 0.5
    left = right.copy()
    path = STEP / field
    p_back, p_fwd, p_el = path / l_emit, path / l_forward, path / l_elastic
    n_ph = occupation(temp)
    steps, earlier = 4000, None
    for i in range(steps):
        exchange(right, left, p_back, n_ph)
        exchange(left, right, p_back, n_ph)
        if p_fwd > 0:
            exchange(right, right, p_fwd, n_ph)
            exchange(left, left, p_fwd, n_ph)
        if p_el > 0:
            moved = p_el * (right - left)
            right -= moved
            left += moved
        if i == steps - 501 or i == steps - 1:
            old_r, old_l = right.copy(), left.copy()
        right[1:] = right[:-1].copy()
        right[0] = 1.0
        left[:-1] = left[1:].copy()
        left[-1] = 0.0
        if i == steps - 501:
            earlier = 0.5 * STEP * np.sum(old_r + right - old_l - left)
    mean_r, mean_l = (old_r + right) / 2, (old_l + left) / 2
    window = STEP * np.sum(mean_r - mean_l)
    assert abs(window - earlier) < 3e-4, "steady state not reached"
    return window, mean_r, mean_l


# Current from all tight-binding bands of the armchair tube.
ka = np.linspace(-np.pi, np.pi, 100001)
c = np.cos(ka / 2)
band_sum, edges = 0.0, []
for q in range(1, 2 * N_TUBE + 1):
    square = 1 + 4 * np.cos(q * np.pi / N_TUBE) * c + 4 * c**2
    band = HOP * np.sqrt(np.maximum(square, 0))
    edges.append(band.min())
    for sign in (1, -1):
        rise = np.diff(sign * band)
        middle = sign * (band[1:] + band[:-1]) / 2
        filled = middle < np.where(rise > 0, PHONON / 2, -PHONON / 2)
        band_sum += np.sum(rise * filled)
modes = band_sum / PHONON
band_current = 2 * e**2 / h * band_sum * 1e6
ideal = microamp(PHONON)
assert abs(band_current / ideal - 1) < 0.01
edges = np.sort(edges)
next_edge = edges[edges > 0.01][0]
diameter = np.sqrt(3) * LATTICE * N_TUBE / np.pi

# Cold phonons, backward emission only: current stays near I0 if emission is fast.
cold_low = steady(1.0e-3, L_EMIT)[0]
cold, f_right, f_left = steady(FIELD, L_EMIT)
cold_high = steady(2 * FIELD, L_EMIT)[0]
assert abs(cold_low / PHONON - 1) < 0.005
assert abs(cold / PHONON - 1) < 0.01
assert cold_high / PHONON > 1.02      # the estimate fails for slow emission

# Shape of the distributions.
width = FIELD * L_EMIT
fermi = 1 / (1 + np.exp((ENERGY - PHONON / 2) / width))
shape_error = np.max(np.abs(f_right - fermi))
shift_error = np.max(np.abs(f_right[CELLS:] - f_left[:-CELLS]))
assert shape_error < 0.02 and shift_error < 0.02

# Elastic backscattering, tested where emission is fast.
elastic_law = PHONON / (1 + PHONON / (FIELD * L_ELASTIC))
elastic_fast = steady(FIELD, 5.0, l_elastic=L_ELASTIC)[0]
assert abs(elastic_fast / elastic_law - 1) < 0.01
elastic = steady(FIELD, L_EMIT, l_elastic=L_ELASTIC)[0]

# Absorption of thermal phonons.
a_abs = 2 * occupation(AMBIENT) * PHONON / width
thermal_law = (1 - a_abs) / (1 + a_abs)
thermal = steady(FIELD, L_EMIT, temp=AMBIENT)[0]
assert abs(thermal / cold - thermal_law) < 0.01
assert thermal < cold

# Forward emission, then everything together at ambient temperature.
forward = steady(FIELD, L_EMIT, l_forward=L_EMIT)[0]
assert forward > cold


def full(temp):
    return steady(FIELD, L_EMIT, L_EMIT, L_ELASTIC, temp)[0]


def heat_per_metre(current_ua):
    return current_ua * 1e-6 * FIELD * 1e9


together = full(AMBIENT)

# Phonon temperature and current solved together.
low, high = AMBIENT, 900.0
for _ in range(9):
    trial = (low + high) / 2
    if trial < AMBIENT + heat_per_metre(microamp(full(trial))) / HEAT_G:
        low = trial
    else:
        high = trial
hot_temp = (low + high) / 2
hot = full(hot_temp)
hot_power = heat_per_metre(microamp(hot))
assert abs(hot_temp - AMBIENT - hot_power / HEAT_G) < 5
assert hot < together

area_cm2 = np.pi * (diameter * 1e-7)**2 / 4
r_elastic = h / (4 * e**2) * LENGTH / L_ELASTIC / 1e3
print(f"phonon energy                         {PHONON:.2f} eV")
print(f"tube length                           {LENGTH:.0f} nm")
print(f"voltage                               {VOLTAGE:.1f} V")
print(f"field                                 {FIELD * 10:.3f} MV/cm")
print(f"emission length                       {L_EMIT:.0f} nm")
print(f"elastic mean free path                {L_ELASTIC:.0f} nm")
print(f"heat conductance to substrate         {HEAT_G:.2f} W/(m K)")
print(f"hopping energy                        {HOP:.1f} eV")
print(f"lattice constant                      {LATTICE:.3f} nm")
print(f"tube diameter                         {diameter:.2f} nm")
print(f"conductance 4e^2/h                    {4*e**2/h*1e6:.2f} uS")
print(f"resistance h/4e^2                     {h/(4*e**2)/1e3:.3f} kOhm")
print(f"modes per spin from band sum          {modes:.3f}")
print(f"current from band sum                 {band_current:.2f} uA")
print(f"IDEAL SATURATION CURRENT              {ideal:.2f} uA")
print(f"current density, full disc area       {ideal*1e-6/area_cm2:.2e} A/cm2")
print(f"ideal current for 0.20 eV phonon      {microamp(0.20):.2f} uA")
print(f"acceleration length                   {PHONON/FIELD:.0f} nm")
print(f"energy gained in emission length      {width*1e3:.1f} meV")
print(f"Boltzmann, cold, 0.010 MV/cm          {microamp(cold_low):.2f} uA")
print(f"Boltzmann, cold, example field        {microamp(cold):.2f} uA")
print(f"Boltzmann, cold, doubled field        {microamp(cold_high):.2f} uA")
print(f"largest deviation from Fermi shape    {shape_error:.4f}")
print(f"largest deviation from shift by phonon {shift_error:.4f}")
print(f"elastic resistance                    {r_elastic:.2f} kOhm")
print(f"elastic law                           {microamp(elastic_law):.2f} uA")
print(f"Boltzmann, elastic, 5 nm emission     {microamp(elastic_fast):.2f} uA")
print(f"Boltzmann, elastic, 15 nm emission    {microamp(elastic):.2f} uA")
print(f"phonon occupation at 300 K            {occupation(AMBIENT):.5f}")
print(f"absorption parameter a at 300 K       {a_abs:.4f}")
print(f"absorption law, current ratio         {thermal_law:.4f}")
print(f"Boltzmann ratio, 300 K to cold        {thermal/cold:.4f}")
print(f"Boltzmann, 300 K phonons              {microamp(thermal):.2f} uA")
print(f"Boltzmann, cold, forward emission     {microamp(forward):.2f} uA")
print(f"all effects, phonons at 300 K         {microamp(together):.2f} uA")
print(f"heat at ideal current                 {heat_per_metre(ideal):.1f} W/m")
print(f"rise at ideal current                 {heat_per_metre(ideal)/HEAT_G:.0f} K")
print(f"self-heated phonon temperature        {hot_temp:.0f} K")
print(f"phonon occupation when self-heated    {occupation(hot_temp):.4f}")
print(f"heat when self-heated                 {hot_power:.1f} W/m")
print(f"all effects, self-heated current      {microamp(hot):.1f} uA")
print(f"contact voltage at ideal current      {ideal*1e-6*h/(4*e**2):.3f} V")
print(f"contact share of applied voltage      {100*PHONON/VOLTAGE:.1f} %")
print(f"next subband edge                     {next_edge:.3f} eV")
print(f"top filling level, half phonon energy {PHONON/2:.3f} eV")
print("success")
```

Printed output:

```
phonon energy                         0.16 eV
tube length                           2000 nm
voltage                               5.0 V
field                                 0.025 MV/cm
emission length                       15 nm
elastic mean free path                1000 nm
heat conductance to substrate         0.15 W/(m K)
hopping energy                        2.7 eV
lattice constant                      0.246 nm
tube diameter                         2.03 nm
conductance 4e^2/h                    154.96 uS
resistance h/4e^2                     6.453 kOhm
modes per spin from band sum          1.998
current from band sum                 24.78 uA
IDEAL SATURATION CURRENT              24.79 uA
current density, full disc area       7.63e+08 A/cm2
ideal current for 0.20 eV phonon      30.99 uA
acceleration length                   64 nm
energy gained in emission length      37.5 meV
Boltzmann, cold, 0.010 MV/cm          24.79 uA
Boltzmann, cold, example field        24.85 uA
Boltzmann, cold, doubled field        26.62 uA
largest deviation from Fermi shape    0.0070
largest deviation from shift by phonon 0.0010
elastic resistance                    12.91 kOhm
elastic law                           23.30 uA
Boltzmann, elastic, 5 nm emission     23.32 uA
Boltzmann, elastic, 15 nm emission    23.44 uA
phonon occupation at 300 K            0.00206
absorption parameter a at 300 K       0.0175
absorption law, current ratio         0.9655
Boltzmann ratio, 300 K to cold        0.9738
Boltzmann, 300 K phonons              24.20 uA
Boltzmann, cold, forward emission     26.01 uA
all effects, phonons at 300 K         24.32 uA
heat at ideal current                 62.0 W/m
rise at ideal current                 413 K
self-heated phonon temperature        574 K
phonon occupation when self-heated    0.0409
heat when self-heated                 41.0 W/m
all effects, self-heated current      16.4 uA
contact voltage at ideal current      0.160 V
contact share of applied voltage      3.2 %
next subband edge                     0.561 eV
top filling level, half phonon energy 0.080 eV
success
```
